# Null-Collision Monte Carlo Flights for Electrons in a Strong Field: a numerical check

```python
"""Null-collision Monte Carlo for an electron accelerated by a constant force.

Result under test: candidates drawn at a rate G >= lambda(t), accepted with
probability lambda/G, give the first accepted time the survival law
S(t) = exp(-Lambda(t)), Lambda = integral of lambda, whatever G is.
lambda(t) = Gamma(E(t)) is the physical rate at the energy reached at time t.
Units: fs, nm, eV; velocity nm/fs; force eV/nm; mass eV fs^2/nm^2.
State: uz = velocity along the force, w = squared transverse velocity.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.stats import kstest, poisson

rng = np.random.default_rng(20241)
M0 = sc.m_e / sc.e * 1e12
HBAR = sc.hbar / sc.e * 1e15
KB = sc.k / sc.e
MASS_RATIO, TEMP, FIELD_MV_CM = 0.3, 300.0, 0.1
MASS = MASS_RATIO * M0
FORCE = FIELD_MV_CM * 0.1              # 1 MV/cm = 0.1 V/nm
ACC = FORCE / MASS
A_AC, B_OP, PHONON = 0.015, 0.05, 0.06  # 1/(fs sqrt(eV)), same, eV
G_CONST, G_LOW, WINDOW = 0.2, 0.02, 20.0


def rate_parts(energy, temp=TEMP):
    """Elastic acoustic, phonon absorption, phonon emission rates."""
    occ = 1 / np.expm1(PHONON / (KB * temp))
    acoustic = A_AC * temp / TEMP * np.sqrt(energy)
    absorb = B_OP * occ * np.sqrt(energy + PHONON)
    emit = B_OP * (occ + 1) * np.sqrt(np.maximum(energy - PHONON, 0))
    return acoustic, absorb, emit


def rate(energy, temp=TEMP):
    return sum(rate_parts(energy, temp))


def kinetic(uz, w):
    return 0.5 * MASS * (uz**2 + w)


def isotropic(energy):
    speed2 = 2 * energy / MASS
    cosine = rng.uniform(-1, 1, np.size(energy))
    return np.sqrt(speed2) * cosine, speed2 * (1 - cosine**2)


def scatter(energy):
    acoustic, absorb, emit = rate_parts(energy)
    pick = rng.random(energy.size) * (acoustic + absorb + emit)
    final = np.where(pick < acoustic, energy,
                     np.where(pick < acoustic + absorb,
                              energy + PHONON, energy - PHONON))
    return isotropic(np.maximum(final, 0))


def null_step(uz, w, acc, window, bound):
    """Advance to the next candidate, or to the window end if none occurs."""
    if bound is None:
        g = np.maximum(rate(kinetic(uz, w)),
                       rate(kinetic(uz + acc * window, w)))
        limit = window
    else:
        g, limit = bound, np.inf
    wait = rng.exponential(size=uz.size) / g
    candidate = wait < limit
    dt = np.minimum(wait, limit)
    lam = rate(kinetic(uz + acc * dt, w))
    real = candidate & (rng.random(uz.size) * g < lam)
    exceeded = np.count_nonzero(candidate & (lam > g * (1 + 1e-9)))
    return dt, candidate, real, lam, exceeded


def sample_flights(uz0, w0, number, bound):
    times, counts = np.zeros(number), np.zeros(number)
    active, exceeded = np.arange(number), 0
    while active.size:
        dt, cand, real, _, bad = null_step(uz0 + ACC * times[active], w0,
                                           ACC, WINDOW, bound)
        times[active] += dt
        counts[active] += cand
        exceeded += bad
        active = active[~real]
    return times, counts, exceeded


def run_ensemble(scheme, steps, start, acc=ACC, window=WINDOW):
    """Per-electron sums; start holds the initial energy of each electron.

    scheme is 'constant', 'window' or 'direct'.
    """
    n = start.size
    names = ("time path energy_time real e_real cand e_cand lam lam_e "
             "above steps").split()
    total = {name: np.zeros(n) for name in names}
    uz, w = isotropic(start)
    remaining = rng.exponential(size=n)
    exceeded, burn = 0, steps // 5
    for step in range(steps):
        if scheme == "direct":         # integrate and invert Lambda
            h = 3.0
            first = rate(kinetic(uz, w))
            last = rate(kinetic(uz + acc * h, w))
            increment, slope = 0.5 * h * (first + last), (last - first) / h
            real = increment >= remaining
            root = np.sqrt(np.maximum(first**2 + 2 * slope * remaining, 0))
            dt = np.where(real, 2 * remaining / (first + root), h)
            remaining = np.where(real, rng.exponential(size=n),
                                 remaining - increment)
            cand, lam = real, np.zeros(n)
        else:
            bound = G_CONST if scheme == "constant" else None
            dt, cand, real, lam, bad = null_step(uz, w, acc, window, bound)
            exceeded += bad
        end = uz + acc * dt
        e_end = kinetic(end, w)
        if step >= burn:
            total["time"] += dt
            total["path"] += uz * dt + 0.5 * acc * dt**2
            total["energy_time"] += 0.5 * MASS * (
                (w + uz**2) * dt + uz * acc * dt**2 + acc**2 * dt**3 / 3)
            total["real"] += real
            total["e_real"] += real * e_end
            total["cand"] += cand
            total["e_cand"] += cand * e_end
            total["lam"] += cand * lam
            total["lam_e"] += cand * lam * e_end
            total["above"] += cand * (e_end > 1.12)
            total["steps"] += 1
        uz = end
        hit = np.flatnonzero(real)
        if hit.size:
            uz[hit], w[hit] = scatter(e_end[hit])
    return total, exceeded


def ratio(total, top, bottom):
    """Pooled ratio and its standard error from independent electrons."""
    a, b = total[top], total[bottom]
    value = a.sum() / b.sum()
    error = np.std(a - value * b, ddof=1) / (b.mean() * np.sqrt(a.size))
    return value, error


def agree(x, y, numerical=0.0):
    """Five standard errors plus a stated relative discretization error."""
    return abs(x[0] - y[0]) < 5 * np.hypot(x[1], y[1]) + numerical * abs(y[0])


# One flight: the physical law from quadrature of the rate.
E_START, COS_START = 0.10, -0.8
speed = np.sqrt(2 * E_START / MASS)
uz0, w0 = speed * COS_START, speed**2 * (1 - COS_START**2)
grid = np.linspace(0, 1200, 120001)
lam_grid = rate(kinetic(uz0 + ACC * grid, w0))
Lam = cumulative_trapezoid(lam_grid, grid, initial=0)
Lam_low = cumulative_trapezoid(np.minimum(lam_grid, G_LOW), grid, initial=0)
mean_exact = trapezoid(np.exp(-Lam), grid)


def cdf_true(t):
    return -np.expm1(-np.interp(t, grid, Lam))


def cdf_low(t):
    return -np.expm1(-np.interp(t, grid, Lam_low))


# Probabilities of n null events and no physical event, from their equations.
T_CHECK, N_MAX = 150.0, 100


def null_count_equations(t, p):
    lam = rate(kinetic(uz0 + ACC * t, w0))
    change = -G_CONST * p
    change[1:] += (G_CONST - lam) * p[:-1]
    return change


p_start = np.zeros(N_MAX + 1)
p_start[0] = 1
solution = solve_ivp(null_count_equations, (0, T_CHECK), p_start,
                     rtol=1e-8, atol=1e-12, max_step=1.0)
p_end = solution.y[:, -1]
Lam_check = np.interp(T_CHECK, grid, Lam)
mu_check = G_CONST * T_CHECK - Lam_check
p_formula = np.exp(-Lam_check) * poisson.pmf(np.arange(N_MAX + 1), mu_check)
series_error = np.max(np.abs(p_end - p_formula))
assert solution.success and series_error < 1e-6
assert abs(p_end.sum() - np.exp(-Lam_check)) < 1e-6

# Sampled flights with two valid bounds and one that is too small.
N_FLIGHT = 200000
t_con, c_con, bad_con = sample_flights(uz0, w0, N_FLIGHT, G_CONST)
t_win, c_win, bad_win = sample_flights(uz0, w0, N_FLIGHT, None)
t_low, _, bad_low = sample_flights(uz0, w0, N_FLIGHT, G_LOW)
ks_con, ks_win = kstest(t_con, cdf_true), kstest(t_win, cdf_true)
ks_low, ks_cap = kstest(t_low, cdf_true), kstest(t_low, cdf_low)
assert bad_con == 0 and bad_win == 0 and bad_low > 0
assert min(ks_con.pvalue, ks_win.pvalue, ks_cap.pvalue) > 1e-4
assert ks_low.statistic > 0.02 and ks_low.pvalue < 1e-10
for sample in (t_con, t_win):
    assert abs(sample.mean() - mean_exact) < 5 * sample.std() / N_FLIGHT**0.5
assert (abs(c_con.mean() - G_CONST * mean_exact)
        < 5 * c_con.std() / N_FLIGHT**0.5)

# Zero field: collisions conserve the energy modulo the phonon energy, so
# each ladder of energies e0 + j*PHONON has its own thermal mean. The ladder
# origins are Gauss points in x, with e0 = PHONON*x^2.
node, gauss = np.polynomial.legendre.leggauss(5)
x_node = 0.5 * (node + 1)
origins = PHONON * x_node**2
PER_LADDER = 800
cold, _ = run_ensemble("window", 1500, np.repeat(origins, PER_LADDER),
                       acc=0.0, window=500.0)
ladders, shares = [], []
for i, origin in enumerate(origins):
    part = {key: value[i * PER_LADDER:(i + 1) * PER_LADDER]
            for key, value in cold.items()}
    levels = origin + PHONON * np.arange(40)
    boltzmann = np.sqrt(levels) * np.exp(-levels / (KB * TEMP))
    predicted = (levels * boltzmann).sum() / boltzmann.sum()
    measured = ratio(part, "energy_time", "time")
    assert agree(measured, (predicted, 0.0))
    ladders.append((origin, measured[0], measured[1], predicted))
    shares.append(gauss[i] * x_node[i] * boltzmann.sum())
shares = np.array(shares) / np.sum(shares)
table = np.array(ladders)
e_cold = (shares @ table[:, 1], np.sqrt(np.sum((shares * table[:, 2])**2)))
assert agree(e_cold, (1.5 * KB * TEMP, 0.0), 5e-4)  # five-point quadrature

# Strong field: whole trajectories from three ways of drawing flights.
runs = {}
for scheme, steps in (("constant", 6000), ("window", 2000), ("direct", 5000)):
    runs[scheme], bad = run_ensemble(scheme, steps, np.full(4000, 0.3))
    assert bad == 0
stats = {s: (ratio(r, "path", "time"), ratio(r, "energy_time", "time"),
             ratio(r, "time", "real")) for s, r in runs.items()}
for scheme in ("constant", "window"):
    for x, y in zip(stats[scheme], stats["direct"]):
        assert agree(x, y, 0.002)      # 3 fs steps in the direct integration
con, win = runs["constant"], runs["window"]
e_all = ratio(con, "e_cand", "cand")
e_real = ratio(con, "e_real", "real")
e_weighted = ratio(con, "lam_e", "lam")
e_real_direct = ratio(runs["direct"], "e_real", "real")
assert agree(e_all, stats["constant"][1])
assert agree(e_weighted, e_real_direct, 0.002)
assert e_real[0] - e_all[0] > 10 * np.hypot(e_real[1], e_all[1])

# Inputs and one flight.
print(f"field {FIELD_MV_CM} MV/cm; force {FORCE:.3f} eV/nm; T {TEMP:.0f} K")
print(f"mass {MASS_RATIO} m0 = {MASS:.4f} eV fs^2/nm^2")
print(f"acceleration {ACC:.6f} nm/fs^2")
print(f"A {A_AC}, B {B_OP} 1/(fs sqrt(eV)); phonon {PHONON} eV")
print(f"phonon occupation {1 / np.expm1(PHONON / (KB * TEMP)):.4f}")
print(f"start energy {E_START:.2f} eV, cosine to force {COS_START}")
print(f"start uz {uz0:.4f} nm/fs, transverse speed {w0**0.5:.4f} nm/fs")
print(f"turning time {-uz0 / ACC:.2f} fs, least energy "
      f"{kinetic(0.0, w0):.4f} eV")
print(f"rate at start {rate(E_START):.5f} 1/fs, at least energy "
      f"{rate(kinetic(0.0, w0)):.5f} 1/fs")
print(f"constant bound {G_CONST} 1/fs, low bound {G_LOW} 1/fs, "
      f"window {WINDOW:.0f} fs")
print("trace: r1, r2, time fs, energy eV, rate/bound, decision")
clock = 0.0
for r1, r2 in ((0.30, 0.50), (0.10, 0.70), (0.45, 0.02)):
    clock -= np.log(r1) / G_CONST
    e_now = kinetic(uz0 + ACC * clock, w0)
    chance = rate(e_now) / G_CONST
    print(f"  {r1:.2f} {r2:.2f} {clock:.3f} {e_now:.5f} {chance:.5f} "
          f"{'physical' if r2 < chance else 'null'}")
print("survival: t fs, Lambda, exact, constant bound, window bound")
for t in (20, 50, 100, 150):
    L = np.interp(t, grid, Lam)
    print(f"  {t} {L:.4f} {np.exp(-L):.4f} {np.mean(t_con > t):.4f} "
          f"{np.mean(t_win > t):.4f}")
print(f"null-count formula at {T_CHECK:.0f} fs: mean {mu_check:.3f}, "
      f"largest error {series_error:.1e}")
print(f"flights sampled per bound {N_FLIGHT}")
print(f"mean flight fs: exact {mean_exact:.3f}, constant {t_con.mean():.3f}, "
      f"window {t_win.mean():.3f}")
print(f"candidates per flight: constant {c_con.mean():.3f} "
      f"(G<t> {G_CONST * mean_exact:.3f}), window {c_win.mean():.3f}")
print(f"KS distance: constant {ks_con.statistic:.5f}, "
      f"window {ks_win.statistic:.5f}")
print(f"KS p-value: constant {ks_con.pvalue:.3f}, window {ks_win.pvalue:.3f}")
print(f"low bound KS distance: true law {ks_low.statistic:.5f}, "
      f"capped law {ks_cap.statistic:.5f}")
print(f"low bound mean flight {t_low.mean():.3f} fs")

# Zero field and steady state.
print("zero field: ladder origin, mean energy +- 1 s.e., Boltzmann mean (eV)")
for origin, value, error, predicted in ladders:
    print(f"  {origin:.5f} {value:.5f}+-{error:.5f} {predicted:.5f}")
print(f"all ladders {e_cold[0]:.5f} +- {e_cold[1]:.5f} eV; "
      f"3kT/2 {1.5 * KB * TEMP:.5f} eV")
print("steady state: drift 1e7 cm/s, energy eV, mean flight fs (+- 1 s.e.)")
for scheme, (v, e, tau) in stats.items():
    print(f"  {scheme}: {10 * v[0]:.4f}+-{10 * v[1]:.4f}, "
          f"{e[0]:.4f}+-{e[1]:.4f}, {tau[0]:.3f}+-{tau[1]:.3f}")
print(f"candidates per collision: constant {ratio(con, 'cand', 'real')[0]:.3f}"
      f", window {ratio(win, 'cand', 'real')[0]:.3f}")
print(f"steps per collision, window {ratio(win, 'steps', 'real')[0]:.3f}")
print(f"energy before all candidates {e_all[0]:.4f} eV")
print(f"energy before physical collisions {e_real[0]:.4f} eV; "
      f"rate-weighted {e_weighted[0]:.4f} eV")
print(f"same from direct integration {e_real_direct[0]:.4f} eV")

# Sizes of neglected effects, with rough silicon parameters.
e_mean = stats["constant"][1][0]
alpha, gap, m_long, m_trans, density = 0.5, 1.12, 0.92, 0.19, 1e18
dos_factor = (1 + 2 * alpha * e_mean) * np.sqrt(1 + alpha * e_mean)
hot_kt = 2 * e_mean / 3
states = 12 * (MASS / (2 * np.pi * HBAR**2) * hot_kt)**1.5 * 1e21
tunnel = 4 * np.sqrt(2 * 0.2 * M0) * gap**1.5 / (3 * HBAR * FORCE)
normal_force = 0.05
well = (HBAR**2 * normal_force**2 / (2 * m_long * M0))**(1 / 3)
print(f"nonparabolicity {alpha} 1/eV: density-of-states factor "
      f"{dos_factor:.3f}")
print(f"time fraction above {gap} eV, parabolic model only, not silicon {ratio(con, 'above', 'cand')[0]:.2e}")
print(f"acceleration / model: mass {m_long} m0 {MASS_RATIO / m_long:.3f}, "
      f"mass {m_trans} m0 {MASS_RATIO / m_trans:.3f}")
print(f"collision broadening {HBAR / stats['constant'][2][0]:.4f} eV")
print(f"peak occupancy at {density:.0e} cm^-3, 6 valleys "
      f"{density / states:.2e}")
print(f"interband tunnelling exponent, triangular barrier, mass 0.2 m0 {tunnel:.0f}")
print(f"rate at mean energy, 400 K / 300 K "
      f"{rate(e_mean, 400.0) / rate(e_mean):.3f}")
print(f"lowest subband spacing within the heavy-mass valleys at normal field {normal_force * 10:.1f} MV/cm "
      f"{(4.08795 - 2.33811) * well:.4f} eV")
print(f"energy relaxation length {(e_mean - 1.5 * KB * TEMP) / FORCE:.1f} nm")
print("checks complete")
```

Printed output:

```
field 0.1 MV/cm; force 0.010 eV/nm; T 300 K
mass 0.3 m0 = 1.7057 eV fs^2/nm^2
acceleration 0.005863 nm/fs^2
A 0.015, B 0.05 1/(fs sqrt(eV)); phonon 0.06 eV
phonon occupation 0.1089
start energy 0.10 eV, cosine to force -0.8
start uz -0.2739 nm/fs, transverse speed 0.2055 nm/fs
turning time 46.73 fs, least energy 0.0360 eV
rate at start 0.01801 1/fs, at least energy 0.00453 1/fs
constant bound 0.2 1/fs, low bound 0.02 1/fs, window 20 fs
trace: r1, r2, time fs, energy eV, rate/bound, decision
  0.30 0.50 6.020 0.08457 0.07561 null
  0.10 0.70 17.533 0.06098 0.03667 null
  0.45 0.02 21.525 0.05462 0.02674 physical
survival: t fs, Lambda, exact, constant bound, window bound
  20 0.2501 0.7787 0.7795 0.7787
  50 0.3945 0.6740 0.6756 0.6733
  100 0.8871 0.4119 0.4139 0.4117
  150 2.4695 0.0846 0.0851 0.0857
null-count formula at 150 fs: mean 27.530, largest error 1.7e-09
flights sampled per bound 200000
mean flight fs: exact 80.703, constant 80.933, window 80.696
candidates per flight: constant 16.177 (G<t> 16.141), window 1.272
KS distance: constant 0.00247, window 0.00164
KS p-value: constant 0.174, window 0.657
low bound KS distance: true law 0.07047, capped law 0.00161
low bound mean flight 88.386 fs
zero field: ladder origin, mean energy +- 1 s.e., Boltzmann mean (eV)
  0.00013 0.04921+-0.00009 0.04918
  0.00320 0.02640+-0.00006 0.02639
  0.01500 0.02885+-0.00004 0.02887
  0.03550 0.04609+-0.00003 0.04613
  0.05450 0.06396+-0.00003 0.06399
all ladders 0.03876 +- 0.00002 eV; 3kT/2 0.03878 eV
steady state: drift 1e7 cm/s, energy eV, mean flight fs (+- 1 s.e.)
  constant: 1.2978+-0.0014, 0.3303+-0.0006, 27.791+-0.026
  window: 1.2977+-0.0015, 0.3307+-0.0006, 27.795+-0.028
  direct: 1.2943+-0.0021, 0.3287+-0.0009, 27.850+-0.039
candidates per collision: constant 5.560, window 1.077
steps per collision, window 2.013
energy before all candidates 0.3302 eV
energy before physical collisions 0.4723 eV; rate-weighted 0.4725 eV
same from direct integration 0.4700 eV
nonparabolicity 0.5 1/eV: density-of-states factor 1.436
time fraction above 1.12 eV, parabolic model only, not silicon 1.90e-02
acceleration / model: mass 0.92 m0 0.326, mass 0.19 m0 1.579
collision broadening 0.0237 eV
peak occupancy at 1e+18 cm^-3, 6 valleys 1.63e-03
interband tunnelling exponent, triangular barrier, mass 0.2 m0 362
rate at mean energy, 400 K / 300 K 1.216
lowest subband spacing within the heavy-mass valleys at normal field 0.5 MV/cm 0.0822 eV
energy relaxation length 29.2 nm
checks complete
```
